# Why bond-centred muonium in silicon has negative contact and comparable dipolar coupling

A positive muon midway between two equivalent silicon atoms sits at a centre of inversion of its immediate surroundings. One-electron orbitals there are even or odd, and an odd orbital vanishes at the muon. If the unpaired electron occupies an odd orbital, it has no density at the muon and gives no contact coupling, but its density away from the muon still gives a dipolar one. Symmetry about the bond axis leaves two numbers in the hyperfine tensor, an isotropic part $A_s$ and a traceless part $T$. On dimensional grounds $A_s$ is a constant times a spin density at the muon, and $T$ is the same kind of constant divided by a length cubed.

The node therefore removes the direct contact term, but it does not explain the small negative one that is observed. The total spin density is even, so inversion does not force it to vanish at the muon. The sign must come from the paired electrons.

## The two couplings

For electron spin $\mathbf S$ and muon spin $\mathbf I$, both in units of $\hbar$, the moments are $\mathbf m_e=-g_e\mu_B\mathbf S$ and $\mathbf m_\mu=2\mu_\mu\mathbf I$, with $g_e,\mu_\mu>0$. Let $\rho_s(\mathbf r)$ be the density of up electrons minus that of down electrons in the state with spin projection $+1/2$. It integrates to one.

The contact energy is $-(2\mu_0/3)\,\mathbf m_e\cdot\mathbf m_\mu\,\rho_s(0)$. The two minus signs cancel, so it equals $hA_s\mathbf S\cdot\mathbf I$ with

$$A_s=\frac{8\pi}{3}C\rho_s(0),\qquad C=\frac{\mu_0}{4\pi}\frac{g_e\mu_B\,2\mu_\mu}{h}.$$

The dipolar energy at separation $r\mathbf n$ is $(hC/r^3)[3(\mathbf S\cdot\mathbf n)(\mathbf I\cdot\mathbf n)-\mathbf S\cdot\mathbf I]$. With $z$ along the bond and $P_2=(3\cos^2\theta-1)/2$, the axial average of $3n_z^2-1$ is $2P_2$. A transverse component gives $\tfrac32(1-\cos^2\theta)-1=-P_2$. Hence

$$T=C\left\langle \frac{P_2(\cos\theta)}{r^3}\right\rangle,\qquad A_\parallel=A_s+2T,\qquad A_\perp=A_s-T,$$

where the average is weighted with $\rho_s$.

The constants give $C=0.2517$ MHz nm³. For free muonium, the 1s density with the reduced-mass Bohr radius gives $A_{\rm free}=4464$ MHz. This is the scale against which the bond-centred couplings are small.

## Three centres and the node

Take two silicon hybrids $h_1,h_2$ pointing at the muon and a muon 1s orbital $s$, treated as orthonormal and holding three electrons. Their energies are $\varepsilon_h,\varepsilon_h,\varepsilon_s$. The hybrid–muon hopping is $t$, and the direct hybrid–hybrid hopping is $-\tau$ with $\tau\ge0$. Define

$$g=\frac{h_1+h_2}{\sqrt2},\qquad u=\frac{h_1-h_2}{\sqrt2}.$$

The element between $u$ and $s$ is $(t-t)/\sqrt2=0$, so $u$ is an eigenstate with energy $\varepsilon_h+\tau$. The element between $g$ and $s$ is $2t/\sqrt2=\sqrt2\,t$. The even energies are the roots of

$$p(x)=(\varepsilon_h-\tau-x)(\varepsilon_s-x)-2t^2.$$

Two electrons fill the lower even orbital $b$. The third occupies $u$ if $u$ lies below the upper even orbital $a$. Since $p$ is an upward parabola, $u$ lies between the roots when $p(\varepsilon_h+\tau)<0$:

$$-2\tau(\varepsilon_s-\varepsilon_h-\tau)-2t^2<0
\quad\Longleftrightarrow\quad
\tau(\varepsilon_h+\tau-\varepsilon_s)<t^2 .$$

If direct silicon–silicon hopping is strong enough to reverse this inequality, the third electron enters $a$. It then has density on the muon, and the explanation fails.

The node also has a local effect on $T$. Near the muon $u\simeq cz$, so the density is $c^2r^2\cos^2\theta$. The angular mean of $\cos^2\theta\,P_2$ is $\tfrac12(\tfrac35-\tfrac13)=\tfrac2{15}$, which is positive. The radial integrand is proportional to $r^2\cdot r^2/r^3=r$, so the integral converges at the muon.

## Where the negative sign comes from

The interaction spin-polarizes the pair in $b$. Write

$$b=\cos\vartheta\,s+\sin\vartheta\,g,\qquad a=-\sin\vartheta\,s+\cos\vartheta\,g,$$

with energy separation $\Delta=E_a-E_b$. The reference determinant is $|b_\uparrow b_\downarrow u_\uparrow\rangle$. Muon spin is a one-electron quantity, so its first-order change involves single excitations. The interaction conserves parity, which leaves $b\to a$ for either spin.

Let $(pq|rs)$ denote the repulsion between the charge distributions $pq$ and $rs$. For a down electron the coupling is some $F$, which contains the Coulomb terms. An up electron has the same $F$, but it also exchanges with the up electron in $u$, so its coupling is $F-K$ with $K=(bu|ua)$. The admixtures of $a$ into $b$ are

$$c_\uparrow=-\frac{F-K}{\Delta},\qquad c_\downarrow=-\frac F\Delta,\qquad c_\uparrow-c_\downarrow=\frac K\Delta .$$

The muon population of one polarized orbital is $\cos^2\vartheta-2c_\sigma\sin\vartheta\cos\vartheta$ to first order. Subtracting down from up gives the muon spin population

$$\rho=-\frac{2\sin\vartheta\cos\vartheta\,K}{\Delta}.$$

Now expand $K$. Keep the on-site repulsions, the intersite density repulsions, and the exchange $K_{su}=(sh_i|sh_i)$ between the muon orbital and each hybrid. The cross terms between $gu$ and $su$ then vanish, and

$$K=\sin\vartheta\cos\vartheta\,(K_{gu}-K_{su}).$$

Because $gu=(h_1^2-h_2^2)/2$,

$$K_{gu}=\tfrac14(2U_h-2V_{hh})=\tfrac12(U_h-V_{hh}),$$

where $U_h$ is the repulsion within a hybrid and $V_{hh}$ that between the two.

For the even pair, $\sin^22\vartheta=8t^2/\Delta^2$, and $2\sin^2\vartheta\cos^2\vartheta=\tfrac12\sin^22\vartheta$. Therefore

$$\boxed{\rho=-\frac{4t^2(K_{gu}-K_{su})}{\Delta^3}},\qquad
\Delta=\sqrt{\delta^2+8t^2},\quad \delta=\varepsilon_s-\varepsilon_h+\tau .$$

Exchange favours the up member of the pair near the silicon atoms, where the unpaired up electron is. The down member is left with more weight on the muon. The opposing term $K_{su}$ arises because $u$ is zero at the muon's position but not throughout the muon orbital. In this model and to first order, the contact is negative when $K_{gu}>K_{su}$ and positive when the inequality is reversed.

## Size and limits of the polarization

In the first-order formula at fixed exchange and fixed $\delta\ne0$, $|\rho|$ vanishes as $t^2$ for weak hopping, because the pair is then not shared between muon and silicon. For strong hopping it falls as $1/|t|$, because the gap resists polarization. Setting the derivative of $\ln[t^2/(\delta^2+8t^2)^{3/2}]$ to zero gives $\Delta^2=12t^2$, so the formula has its maximum at $|\delta|=2|t|$. It describes the ground state only while $u$ holds the third electron and the repulsion is weak compared with the orbital spacings. Weak hopping can violate both conditions, so the real system need not reach either the maximum or the $t^2$ limit.

Take the round values $t=-4$ eV, $\tau=0.5$ eV, $\varepsilon_s-\varepsilon_h=-2$ eV, $U_h=8$ eV, $V_{hh}=4$ eV and $K_{su}=1$ eV. The level condition holds, since $0.5\times2.5=1.25$ is below $16$ (in eV²). It would fail at the formula's maximum, $|t|=0.75$ eV, where $t^2$ is only $0.56$ eV². Then $K_{gu}=2$ eV, $\delta=-1.5$ eV and $\Delta=\sqrt{2.25+128}=11.41$ eV, so

$$\rho=-\frac{4\times16\times(2-1)}{(11.41)^3}=-0.043 .$$

If the muon orbital keeps its free-atom shape, $A_s=-0.043A_{\rm free}\approx-192$ MHz.

Exact diagonalization of the three-electron problem gives $\rho=-0.047$, or $-211$ MHz. It uses a muon repulsion of 12 eV, a hybrid–muon repulsion of 6 eV, and a background that cancels the mean repulsion at one electron per site. The first-order magnitude is about 9% below this result. That difference is specific to these values: the repulsions are not small compared with the orbital spacings, and the exact result also depends on the muon and hybrid–muon repulsions, which the first-order formula does not contain.

The opposite regime has very strong on-site repulsion, with $\tau$, the intersite repulsions and $K_{su}$ set to zero but the hopping $t$ kept. Each centre holds one spin. Virtual hops through $t$ lower the energy only when neighbouring spins are antiparallel, so the muon spin couples antiparallel to both silicon spins. The silicon spins form a triplet, and the total doublet is

$$\sqrt{\tfrac23}\,|1,1\rangle|\!\downarrow\rangle-\sqrt{\tfrac13}\,|1,0\rangle|\!\uparrow\rangle .$$

The muon spin population is $-\tfrac23+\tfrac13=-\tfrac13$. Diagonalization with 2000 eV on each site gives $-0.333$. A node in the unpaired orbital thus does not by itself guarantee a small contact term; the polarization must also be weak.

## The dipolar coupling

Half a spin at each silicon atom, a distance $R$ from the muon, gives $T=C/R^3$, since $P_2=1$ on the axis. For $R=0.160$ nm this is $0.25169/0.004096=61.4$ MHz.

The silicon orbitals reach the muon, so the point estimate needs examination. Replace each by a spherical cloud $n(r)$ and drop the interference term $-h_1h_2$ in $u^2$. Let $q(R)$ be the fraction enclosed within $R$, and let $\Phi(R)$ be the average of the inverse distance to the muon. Gauss's law gives $\Phi'=-q/R^2$. With $q'=4\pi R^2n$,

$$\Phi''=\frac{2q}{R^3}-4\pi n(R).$$

The identity $\partial_z^2(1/r)=2P_2/r^3-(4\pi/3)\delta(\mathbf r)$ gives $\Phi''=2\langle P_2/r^3\rangle-(4\pi/3)n(R)$. Solving for the average,

$$T=C\left[\frac{q(R)}{R^3}-\frac{4\pi}{3}n(R)\right].$$

This is positive when the mean density inside $R$ exceeds the density at $R$. For $n\propto r^4e^{-2\zeta r}$, with the Slater-rule exponent $\zeta=1.383$ per bohr, $q=0.729$. The first term is $44.8$ MHz and the total is $25.8$ MHz. This estimate omits both the directed shape of the hybrids and the interference that creates the node.

## A cluster that separates the two causes

The cluster H₃Si–Mu–SiH₃ contains both effects in full orbitals. Its geometry is fixed, not optimized: Si–Mu is 0.160 nm, Si–H is 0.148 nm, and the SiH₃ groups are tetrahedral and staggered. The calculations use B3LYP with 6-31G* on silicon, 6-31G on the terminating hydrogens, and eight s and two p Gaussian shells on the muon. Contact densities are scaled by the free-atom density in the same muon basis, which is 0.963 of the exact value.

A restricted calculation forces each electron pair to share one orbital. It gives $A_s=0.000$ MHz and $T=100$ MHz. Releasing that constraint, at the same geometry and in the same basis and functional, gives $A_s=-311$ MHz and $T=113$ MHz. The node thus removes the direct contact, most of the dipolar coupling is already present without polarization, and polarization supplies the negative contact.

The tensor components are $A_\parallel\approx-86$ MHz and $A_\perp\approx-423$ MHz. The contact is 7% of $A_{\rm free}$ in magnitude, while $3T/|A_s|=1.09$. The anisotropy $3T$ is therefore comparable to the contact, while both are small on the scale of free muonium. These figures are not converged in the basis to the digits shown. A triple-zeta silicon basis with a larger muon basis gives $A_s=-304$ MHz and $T=117$ MHz, which moves $A_\parallel$ to about $-70$ MHz and the ratio to 1.15.

The cluster $T$ exceeds both simple estimates. The directed hybrids and the p-like density around the node are plausible reasons, but their contributions were not separated.

## Silicon itself

In real silicon the couplings are roughly $A_s\approx-70$ MHz and $T\approx+25$ MHz. The cluster has the right signs, but both magnitudes are more than four times too large. The closeness of the spherical-cloud value to the measured $T$ is no validation, given what that estimate omits.

One assumption that need not hold in the crystal is confinement of the spin: the cluster holds a Mulliken spin of 0.52 on each silicon atom. Suppose that only a fraction $w$ of the unpaired density stays in $u$, and that the rest is too far away to matter. Then $K$ and $T$ both acquire a factor $w$, so to first order both couplings shrink together. A value of $w$ a little below one quarter would reconcile the static cluster with the measured sizes. This value is inferred from the mismatch itself, and it ignores muon motion, which the measured values include; the motion-averaged contact estimated below would call for $w$ near 0.3. No larger cluster was calculated to show that the spin spreads so far, so it remains a conjecture that this is the main cause.

The functional matters too: PBE gives $A_s=-244$ MHz and $T=106$ MHz in the same cluster. So does the assumed tetrahedral shape. Silicon atoms pushed outward in a crystal have flatter back bonds. Lowering the direction cosine of the Si–H bonds along the axis from $1/3$ to 0.16 gives $A_s=-297$ MHz and $T=94$ MHz with B3LYP.

Muon motion along the bond also changes the contact substantially. In the three-centre model with $\tau=0$ and unequal hoppings $t_1,t_2$, the vector $t_2h_1-t_1h_2$ is still an eigenstate, because its coupling to $s$ is $t_2t_1-t_1t_2=0$. The orbital's amplitude on the muon site stays zero. The cluster's contact is less protected: it changes to $-199$ MHz at a displacement of 0.015 nm and to $+42$ MHz at 0.030 nm. A restricted calculation at 0.015 nm gives about $+52$ MHz. The cluster orbital therefore loses its node at the displaced muon, and direct density accounts for roughly half of the change there.

Even quartic fits through these points, with a one-dimensional Schrödinger equation for the muon and the silicon atoms fixed, give an rms displacement of 0.015 nm and an averaged contact of $-208$ MHz. The average of $T$ was not computed, so the static ratio $3T/|A_s|$ should not be taken as the ratio after averaging.

The first excitation along the bond is 0.77 eV, far above the thermal energy of 0.026 eV at 300 K. Sideways motion is softer: a displacement of 0.015 nm costs 0.022 eV and shifts the contact by about $-3$ MHz. The zero-point spread is larger than this. In the harmonic approximation it is about 0.026 nm along each of the two sideways axes, which gives a mean contact shift of about $-21$ MHz.
